# Overlapping reaction discs: the density that leaves one percent uncovered: verification in Python

```python
# Result under test: discs of radius r with Poisson centres of density n
# leave the mean area fraction q = exp(-n*pi*r^2) uncovered, so that
# n = ln(1/q)/(pi*r^2).  Lengths are in nm, densities in 1/nm^2.
# Formulas are tested by throwing discs and counting uncovered grid points.
# Setting: acids in a resist exposed at 13.5 nm (rough typical parameters).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

rng = np.random.default_rng(20241)
radius = 2.0
target = 0.01
window = 20.0
disc_area = np.pi * radius**2
density = np.log(1 / target) / disc_area


def poisson_centres(mean_density, margin):
    side = window + 2 * margin
    number = rng.poisson(mean_density * side**2)
    return rng.uniform(-margin, window + margin, (2, number))


def uncovered_samples(draw_discs, step, count):
    """Uncovered fraction of grid points in each of many random windows."""
    axis = (np.arange(round(window / step)) + 0.5) * step
    result = np.empty(count)
    for i in range(count):
        x, y, R = draw_discs()
        keep = (x > -R) & (x < window + R) & (y > -R) & (y < window + R)
        x, y, R = x[keep], y[keep], R[keep]
        dx2 = (x[:, None] - axis)**2
        room = R[:, None]**2 - (y[:, None] - axis)**2
        covered = (dx2[:, :, None] < room[:, None, :]).any(axis=0)
        result[i] = 1 - covered.mean()
    return result


def check_mean(samples, predicted):
    mean = samples.mean()
    error = samples.std(ddof=1) / np.sqrt(len(samples))
    assert error < 0.05 * predicted      # the test must be sharp
    assert abs(mean - predicted) < 4 * error   # four standard errors
    return mean, error


def equal_discs(mean_density):
    def draw():
        x, y = poisson_centres(mean_density, radius)
        return x, y, np.full(x.size, radius)
    return draw


def overlap(d):
    """Common area of two discs whose centres are d apart, d <= 2r."""
    return (2 * radius**2 * np.arccos(d / (2 * radius))
            - 0.5 * d * np.sqrt(4 * radius**2 - d**2))


# Main result and scatter between windows
main = uncovered_samples(equal_discs(density), 0.5, 4000)
main_mean, main_error = check_mean(main, target)
variance = quad(lambda d: 4 * target**2 / window**4
                * np.expm1(density * overlap(d)) * d
                * (np.pi * window**2 / 2 - 2 * window * d + d**2 / 2),
                0, 2 * radius)[0]
scatter = np.sqrt(variance)
# sampling error of a standard deviation from skewed data: a few percent
assert abs(main.std(ddof=1) / scatter - 1) < 0.12

# Fixed number of centres in a finite area approaches the Poisson law
numbers = [10, 100, 1000, 10000]
finite = [(1 - density * disc_area / N)**N for N in numbers]
gaps = [target - f for f in finite]
assert all(g > 0 for g in gaps) and gaps[-1] < 2e-5
assert abs(gaps[2] / gaps[3] - 10) < 0.2     # gap falls as 1/N

# Mistaken density obtained when overlap is ignored
naive_density = (1 - target) / disc_area
naive_left = np.exp(-naive_density * disc_area)
naive_mean, naive_error = check_mean(
    uncovered_samples(equal_discs(naive_density), 1.0, 1500), naive_left)

# Dose that supplies the centres in a layer at the top of the film
wavelength = 13.5
absorption = 0.005       # 1/nm, that is 5 per micrometre
layer = 2 * radius
film = 40.0
acids_per_photon = 2
photon_J = const.h * const.c / (wavelength * 1e-9)
absorbed_part = 1 - np.exp(-absorption * layer)
absorbed = density / acids_per_photon
incident = absorbed / absorbed_part
dose = incident * photon_J * 1e14 * 1e3      # mJ/cm^2


# Neglected effect: spheres cut by a plane
def sphere_sections():
    x, y = poisson_centres(density, radius)
    z = rng.uniform(-layer / 2, layer / 2, x.size)
    return x, y, np.sqrt(radius**2 - z**2)


sphere_left = target**(2 / 3)
sphere_mc = check_mean(uncovered_samples(sphere_sections, 1.0, 3000),
                       sphere_left)
sphere_density = 1.5 * density

# Neglected effect: two acids near each absorbed photon
blur = 1.5


def paired_discs():
    photons = poisson_centres(density / 2, radius + 6 * blur)
    acids = np.concatenate([photons + rng.normal(0, blur, photons.shape)
                            for _ in range(2)], axis=1)
    return acids[0], acids[1], np.full(acids.shape[1], radius)


mean_overlap = quad(lambda d: overlap(d) * d / (2 * blur**2)
                    * np.exp(-d**2 / (4 * blur**2)), 0, 2 * radius)[0]
pair_left = np.exp(-density * disc_area + density * mean_overlap / 2)
pair_mc = check_mean(uncovered_samples(paired_discs, 1.0, 3000), pair_left)

# Neglected effect: weaker light at the bottom of the film
bottom_factor = np.exp(-absorption * (film - layer))
bottom_left = target**bottom_factor
bottom_mc = check_mean(uncovered_samples(
    equal_discs(density * bottom_factor), 1.0, 3000), bottom_left)

# Neglected effect: unequal radii with the same mean
two_radii = np.array([1.6, 2.4])


def unequal_discs():
    x, y = poisson_centres(density, two_radii.max())
    return x, y, rng.choice(two_radii, x.size)


unequal_left = np.exp(-density * np.pi * np.mean(two_radii**2))
unequal_mc = check_mean(uncovered_samples(unequal_discs, 1.0, 3000),
                        unequal_left)

# Neglected effect: at most one acid on each site of a 1 nm square lattice
spacing = 1.0
occupancy = density * spacing**2
site_x, site_y = np.meshgrid(np.arange(-3, window + 4),
                             np.arange(-3, window + 4))


def lattice_discs():
    shift = rng.uniform(0, spacing, 2)
    filled = rng.random(site_x.shape) < occupancy
    x, y = site_x[filled] + shift[0], site_y[filled] + shift[1]
    return x, y, np.full(x.size, radius)


sub = (np.arange(400) + 0.5) / 400
px, py = np.meshgrid(sub, sub)
sites_near = np.zeros(px.shape)
for i in range(-3, 5):
    for j in range(-3, 5):
        sites_near += (px - i)**2 + (py - j)**2 < radius**2
lattice_left = np.mean((1 - occupancy)**sites_near)
lattice_mc = check_mean(uncovered_samples(lattice_discs, 1.0, 3000),
                        lattice_left)

low_dose_left = target**0.95

print(f"disc radius: {radius:.1f} nm")
print(f"disc area: {disc_area:.4f} nm^2")
print(f"target uncovered fraction: {target:.2f}")
print(f"ln(1/q) = summed disc area / floor area: {np.log(1/target):.4f}")
print(f"required centre density: {density:.4f} per nm^2")
print(f"required centre density: {density*1e14:.3e} per cm^2")
print(f"thrown discs, uncovered: {main_mean:.5f} +- {main_error:.5f}")
for N, f in zip(numbers, finite):
    print(f"fixed N = {N}: uncovered probability {f:.6f}")
print(f"density if overlap ignored: {naive_density:.4f} per nm^2")
print(f"it really leaves uncovered: {naive_left:.4f}")
print(f"  thrown discs: {naive_mean:.4f} +- {naive_error:.4f}")
print(f"window side: {window:.0f} nm")
print(f"mean centres in window: {density*window**2:.1f}")
print(f"std of uncovered fraction, formula: {scatter:.5f}")
print(f"std of uncovered fraction, thrown: {main.std(ddof=1):.5f}")
print(f"wavelength: {wavelength:.1f} nm")
print(f"photon energy: {photon_J/const.e:.2f} eV")
print(f"absorption coefficient: {absorption*1000:.1f} per um")
print(f"layer thickness: {layer:.1f} nm; film: {film:.0f} nm")
print(f"acids per absorbed photon: {acids_per_photon}")
print(f"fraction absorbed in layer: {absorbed_part:.5f}")
print(f"absorbed photons: {absorbed:.4f} per nm^2")
print(f"incident photons: {incident:.3f} per nm^2")
print(f"incident dose: {dose:.2f} mJ/cm^2")
print("Neglected effects: uncovered fraction, formula | thrown +- error")
for label, left, mc in [
        ("spheres cut by plane", sphere_left, sphere_mc),
        ("acids in pairs", pair_left, pair_mc),
        ("bottom of film", bottom_left, bottom_mc),
        ("radii 1.6 and 2.4 nm", unequal_left, unequal_mc),
        ("1 nm site lattice", lattice_left, lattice_mc)]:
    print(f"{label}: {left:.5f} | {mc[0]:.5f} +- {mc[1]:.5f}")
print(f"dose 5 percent low: {low_dose_left:.5f} (formula)")
print(f"density for 1 percent with spheres: {sphere_density:.4f} per nm^2")
print(f"pair blur per axis: {blur:.1f} nm")
print(f"mean overlap in a pair: {mean_overlap:.3f} nm^2")
print(f"light at bottom layer / top layer: {bottom_factor:.4f}")
print(f"mean squared radius, unequal: {np.mean(two_radii**2):.2f} nm^2")
print(f"site occupancy on lattice: {occupancy:.4f}")
print("all good")
```

Output:

```
disc radius: 2.0 nm
disc area: 12.5664 nm^2
target uncovered fraction: 0.01
ln(1/q) = summed disc area / floor area: 4.6052
required centre density: 0.3665 per nm^2
required centre density: 3.665e+13 per cm^2
thrown discs, uncovered: 0.00999 +- 0.00012
fixed N = 10: uncovered probability 0.002088
fixed N = 100: uncovered probability 0.008964
fixed N = 1000: uncovered probability 0.009894
fixed N = 10000: uncovered probability 0.009989
density if overlap ignored: 0.0788 per nm^2
it really leaves uncovered: 0.3716
  thrown discs: 0.3669 +- 0.0018
window side: 20 nm
mean centres in window: 146.6
std of uncovered fraction, formula: 0.00789
std of uncovered fraction, thrown: 0.00789
wavelength: 13.5 nm
photon energy: 91.84 eV
absorption coefficient: 5.0 per um
layer thickness: 4.0 nm; film: 40 nm
acids per absorbed photon: 2
fraction absorbed in layer: 0.01980
absorbed photons: 0.1832 per nm^2
incident photons: 9.254 per nm^2
incident dose: 13.62 mJ/cm^2
Neglected effects: uncovered fraction, formula | thrown +- error
spheres cut by plane: 0.04642 | 0.04599 +- 0.00036
acids in pairs: 0.02005 | 0.02007 +- 0.00028
bottom of film: 0.02135 | 0.02175 +- 0.00025
radii 1.6 and 2.4 nm: 0.00832 | 0.00820 +- 0.00014
1 nm site lattice: 0.00361 | 0.00375 +- 0.00009
dose 5 percent low: 0.01259 (formula)
density for 1 percent with spheres: 0.5497 per nm^2
pair blur per axis: 1.5 nm
mean overlap in a pair: 3.798 nm^2
light at bottom layer / top layer: 0.8353
mean squared radius, unequal: 4.16 nm^2
site occupancy on lattice: 0.3665
all good
```
